# Real transmission zeros under time reversal and their displacement by magnetic flux: verification in Python

```python
"""
Result under test: for two single-channel leads and a spinless region H,
t(E) = i Gamma N(E)/D(E). Time reversal makes N a real polynomial, so zeros
are real or conjugate pairs and simple real zeros are stable. A flux phase phi
moves a simple real zero by i*kappa*phi to first order, with kappa real.

Ring: six sites, hopping -v, contacts 0 and 2, energy u on site 1.
Leads: hopping -J, contact hopping -c, E = -2 J cos(k).
phi = 2 pi Flux/(h/e). All energies are in meV.
S[b,a] is the outgoing amplitude in lead b for a wave incoming in lead a.
"""
import numpy as np
import sympy as sp
from scipy.linalg import eigvals
from scipy.optimize import minimize_scalar
from scipy import constants as const

v, u, J, c = 1.0, 0.2, 5.0, 1.5
area = 0.04e-12
rng = np.random.default_rng(7)


def ring(phi=0.0, site_energy=u):
    H = np.zeros((6, 6), complex)
    for j in range(5):
        H[j, j + 1] = H[j + 1, j] = -v
    H[5, 0] = -v * np.exp(1j * phi)
    H[0, 5] = np.conj(H[5, 0])
    H[1, 1] = site_energy
    return H


def scatter(E, H, contacts=(0, 2)):
    """Solve the lattice equations for ring and outgoing amplitudes."""
    k = np.arccos(-E / (2 * J))
    n = len(H)
    M = np.zeros((n + 2, n + 2), complex)
    rhs = np.zeros((n + 2, 2), complex)
    M[:n, :n] = E * np.eye(n) - H
    for a, site in enumerate(contacts):
        M[site, n + a] = c * np.exp(1j * k)
        rhs[site, a] = -c * np.exp(-1j * k)
        M[n + a, site] = c
        M[n + a, n + a] = E * np.exp(1j * k) + J * np.exp(2j * k)
        rhs[n + a, a] = -(E * np.exp(-1j * k) + J * np.exp(-2j * k))
    return np.linalg.solve(M, rhs)[n:]


def transmission(E, H):
    return abs(scatter(E, H)[1, 0])**2


def lead_width(E):
    return 2 * c**2 / J * np.sqrt(1 - (E / (2 * J))**2)


def denominator(E, H, contacts=(0, 2)):
    k = np.arccos(-E / (2 * J))
    M = E * np.eye(len(H)) - H.astype(complex)
    for site in contacts:
        M[site, site] += c**2 / J * np.exp(1j * k)
    return np.linalg.det(M)


def numerator(E, phi):
    return v**2 * (E**3 - 2*v**2*E) + v**4*np.exp(1j*phi)*(E-u)


def zeros(H):
    """Finite zeros of the contact-to-contact cofactor, from a pencil."""
    if np.all(np.imag(H) == 0):
        H = np.real(H)
    A = np.delete(np.delete(H, 0, 0), 2, 1)
    B = np.delete(np.delete(np.eye(len(H)), 0, 0), 2, 1)
    alpha, beta = eigvals(A, B, homogeneous_eigvals=True)
    keep = abs(alpha) < 1e3 * abs(beta)
    return np.sort_complex(alpha[keep] / beta[keep])


def minimum(H, low, high):
    res = minimize_scalar(lambda E: transmission(E, H), bounds=(low, high),
                          method="bounded", options={"xatol": 1e-10})
    return res.x, res.fun


# Symbolic cofactor: lead self-energies at both contacts must disappear.
E_s, v_s, u_s, p_s, left_s, right_s = sp.symbols("E v u p left right")
M_s = E_s * sp.eye(6)
for j in range(5):
    M_s[j, j + 1] = M_s[j + 1, j] = v_s
M_s[5, 0], M_s[0, 5] = v_s * p_s, v_s / p_s
M_s[1, 1] -= u_s
M_s[0, 0] -= left_s
M_s[2, 2] -= right_s
minor = M_s.copy()
minor.row_del(0)
minor.col_del(2)
expected = v_s**2*(E_s**3-2*v_s**2*E_s) + v_s**4*p_s*(E_s-u_s)
assert sp.simplify(minor.det(method="berkowitz") - expected) == 0

# Scattering identities and the numerator/denominator formula.
for phi in (0.0, 0.7):
    for E in (-1.6, -0.4, 0.3, 1.4):
        H = ring(phi)
        S = scatter(E, H)
        detS = np.linalg.det(S)
        assert np.allclose(S.conj().T @ S, np.eye(2), atol=1e-11)
        assert abs(np.conj(S[1, 0]) + S[0, 1] / detS) < 1e-11
        formula = 1j*lead_width(E)*numerator(E, phi)/denominator(E, H)
        assert abs(S[1, 0] - formula) < 1e-11
        reverse = scatter(E, ring(-phi))
        assert abs(reverse[1, 0] - S[0, 1]) < 1e-11
        assert abs(abs(reverse[1, 0]) - abs(S[1, 0])) < 1e-11
        if phi == 0:
            assert abs(S[1, 0]**2 / detS + abs(S[1, 0])**2) < 1e-11
S_flux = scatter(0.3, ring(0.7))
assert abs(np.imag(S_flux[1, 0]**2 / np.linalg.det(S_flux))) > 1e-4

# Real zeros are zeros of the separately solved scattering problem.
z0 = zeros(ring())
assert len(z0) == 3 and np.max(abs(z0.imag)) < 1e-9
z0 = z0.real
for z in z0:
    assert transmission(z, ring()) < 1e-20
    assert abs(denominator(z, ring())) > 1e-3

# Parity rule on random real Hamiltonians.
parity_checks = 0
for sample in range(100):
    X = rng.normal(size=(6, 6))
    H = (X + X.T) / 2
    levels, states = np.linalg.eigh(H)
    weights = states[0] * states[2]
    roots = zeros(H)
    real_roots = roots.real[abs(roots.imag) < 1e-9]
    for n in range(5):
        count = np.sum((real_roots > levels[n]) & (real_roots < levels[n+1]))
        assert count % 2 == int(weights[n] * weights[n + 1] > 0)
        parity_checks += 1

# Small real changes retain the central zero; flux gives a finite minimum.
largest_real_min, smallest_flux_min = 0.0, 1.0
phi_work = 2 * np.pi * 0.05
for sample in range(20):
    X = rng.normal(size=(6, 6))
    change = 0.02 * (X + X.T) / 2
    low, high = z0[1] - 0.25, z0[1] + 0.25
    largest_real_min = max(largest_real_min,
                           minimum(ring() + change, low, high)[1])
    smallest_flux_min = min(smallest_flux_min,
                            minimum(ring(phi_work) + change, low, high)[1])
assert largest_real_min < 1e-12
assert smallest_flux_min > 1e-5

# First-order motion in the ring.
kappa = -v**2 * (z0 - u) / (3 * z0**2 - v**2)
h = 1e-3
shift = zeros(ring(h)) - z0
assert np.allclose(shift.imag / h, kappa, atol=1e-5)
assert np.max(abs(shift.real)) < 10 * h**2


# A two-loop network: imaginary shifts linear, real shifts quadratic.
def two_loops(phi):
    H = ring(phi)
    H[4, 1] = 0.3 * v * np.exp(0.4j * phi)
    H[1, 4] = np.conj(H[4, 1])
    return H


base = zeros(two_loops(0))
d1 = zeros(two_loops(0.01)) - base
d2 = zeros(two_loops(0.02)) - base
assert len(base) == 3 and np.max(abs(base.imag)) < 1e-9
assert np.allclose(d2.imag / d1.imag, 2, atol=0.02)
assert np.allclose(d2.real / d1.real, 4, atol=0.04)

# Merger of two real zeros, flux exception, and half-flux return.
u_merge = 2 * v / (3 * np.sqrt(3))
below = zeros(ring(0, 0.99 * u_merge))
above = zeros(ring(0, 1.01 * u_merge))
assert np.sum(abs(below.imag) < 1e-8) == 3
assert np.sum(abs(above.imag) < 1e-8) == 1
pair_example = zeros(ring(0, 0.5))
T_exception = transmission(0.0, ring(phi_work, 0.0))
assert T_exception < 1e-20
half_roots = np.sort(np.roots([1, 0, -3 * v**2, v**2 * u]).real)
for z in half_roots:
    assert transmission(z, ring(np.pi)) < 1e-20

# A uniform chain has no finite zero: its end-to-end cofactor is constant.
chain_s = E_s * sp.eye(5)
for j in range(4):
    chain_s[j, j + 1] = chain_s[j + 1, j] = v_s
chain_s.row_del(0)
chain_s.col_del(4)
assert sp.expand(chain_s.det() - v_s**4) == 0

# Opposite contacts: a decoupled state cancels an apparent zero.
H_para = ring(0, 0)
D_para = abs(denominator(v, H_para, (0, 3)))
T_para = abs(scatter(v + 1e-6, H_para, (0, 3))[1, 0])**2
assert D_para < 1e-11 and T_para > 0.1

# Small-flux transmission minimum from the local zero formula.
zc, kc = z0[1], kappa[1]
slope_N = v**2 * (3 * zc**2 - v**2)
curvature = (lead_width(zc) * abs(slope_N / denominator(zc, ring())))**2
small_min = minimum(ring(0.01), zc - 0.1, zc + 0.1)[1]
assert abs(small_min / (curvature * kc**2 * 0.01**2) - 1) < 2e-3

# Phase difference for opposite flux, compared with the complex zeros.
phi_phase = 2 * np.pi * 0.01
z_phase = zeros(ring(phi_phase))
a, b = z_phase[1].real - 0.3, z_phase[1].real + 0.3
grid = np.linspace(a, b, 2001)
phase_change = []
for sign in (1, -1):
    amp = [scatter(E, ring(sign * phi_phase))[1, 0] for E in grid]
    phase = np.unwrap(np.angle(amp))
    phase_change.append(phase[-1] - phase[0])
predicted = 2 * np.sum(np.angle((b - z_phase) / (a - z_phase)))
assert abs(phase_change[0] - phase_change[1] - predicted) < 1e-7

# Worked example output.
levels, states = np.linalg.eigh(ring().real)
weights = states[0] * states[2]
field_quantum = const.h / (const.e * area)
print(f"Inputs v, u, J, c = {v:.1f}, {u:.1f}, {J:.1f}, {c:.1f} meV")
print(f"Ring area = {area*1e12:.2f} um^2")
print(f"Field for one flux quantum = {field_quantum*1e3:.2f} mT")
for n in range(6):
    print(f"Level {n+1}: {levels[n]:.5f} meV; weight = {weights[n]:.5f}")
for n in range(3):
    print(f"Zero {n+1}, no flux: {z0[n]:.5f} meV; "
          f"kappa = {kappa[n]:.5f} meV/rad")
print(f"Zeros merge at u = {u_merge:.5f} meV, E = {-v/np.sqrt(3):.5f} meV")
for n, z in enumerate(pair_example):
    print(f"Zero {n+1}, no flux, u=0.5 meV: "
          f"{z.real:.5f} {z.imag:+.5f} i meV")
print(f"Central zero: Gamma = {lead_width(zc):.5f} meV")
print(f"Central zero: C = {curvature:.6f} meV^-2")
for fraction in (0.01, 0.05):
    phi = 2 * np.pi * fraction
    moved = zeros(ring(phi))
    E_min, T_min = minimum(ring(phi), zc - 0.25, zc + 0.25)
    assert np.min(abs(moved.imag)) > 1e-4
    field = fraction * field_quantum
    print(f"Flux = {fraction:.2f} h/e: phi = {phi:.5f} rad, "
          f"field = {field*1e3:.3f} mT")
    for n, z in enumerate(moved):
        print(f"  zero {n+1} = {z.real:.5f} {z.imag:+.5f} i meV")
    print(f"  central minimum: E = {E_min:.5f} meV, T = {T_min:.4e}")
    print(f"  small-flux estimate of T_min = {curvature*kc**2*phi**2:.4e}")
mu_B = const.physical_constants["Bohr magneton"][0]
zeeman = 2 * mu_B * 0.05 * field_quantum / const.e * 1e3
print(f"Zeeman splitting, g=2, flux 0.05 h/e = {zeeman:.3e} meV")
print(f"Phase window at flux 0.01 h/e = {a:.5f} to {b:.5f} meV")
print(f"Phase change, positive flux = {phase_change[0]:.5f} rad")
print(f"Phase change, negative flux = {phase_change[1]:.5f} rad")
print(f"Difference, positive minus negative = "
      f"{phase_change[0]-phase_change[1]:.5f} rad")
print("Half-flux real zeros = " +
      ", ".join(f"{z:.5f}" for z in half_roots) + " meV")
print(f"u=0, E=0, flux 0.05 h/e: T = {T_exception:.1e}")
print(f"Opposite contacts, u=0, near E=v: T = {T_para:.5f}")
print(f"Random level intervals checked = {parity_checks}")
print(f"Perturbed rings, no flux: largest T_min = {largest_real_min:.1e}")
print(f"Perturbed rings, flux 0.05 h/e: smallest T_min = "
      f"{smallest_flux_min:.3e}")
print("success")
```

It prints:

```
Inputs v, u, J, c = 1.0, 0.2, 5.0, 1.5 meV
Ring area = 0.04 um^2
Field for one flux quantum = 103.39 mT
Level 1: -1.96969 meV; weight = 0.16186
Level 2: -1.00000 meV; weight = -0.25000
Level 3: -0.93429 meV; weight = 0.10382
Level 4: 1.00000 meV; weight = -0.25000
Level 5: 1.06716 meV; weight = 0.06335
Level 6: 2.03681 meV; weight = 0.17096
Zero 1, no flux: -0.87889 meV; kappa = 0.81900 meV/rad
Zero 2, no flux: -0.20915 meV; kappa = -0.47095 meV/rad
Zero 3, no flux: 1.08803 meV; kappa = -0.34805 meV/rad
Zeros merge at u = 0.38490 meV, E = -0.57735 meV
Zero 1, no flux, u=0.5 meV: -0.59574 -0.25443 i meV
Zero 2, no flux, u=0.5 meV: -0.59574 +0.25443 i meV
Zero 3, no flux, u=0.5 meV: 1.19149 +0.00000 i meV
Central zero: Gamma = 0.89980 meV
Central zero: C = 0.048551 meV^-2
Flux = 0.01 h/e: phi = 0.06283 rad, field = 1.034 mT
  zero 1 = -0.88326 +0.05092 i meV
  zero 2 = -0.20554 -0.02907 i meV
  zero 3 = 1.08879 -0.02185 i meV
  central minimum: E = -0.20526 meV, T = 4.1838e-05
  small-flux estimate of T_min = 4.2512e-05
Flux = 0.05 h/e: phi = 0.31416 rad, field = 5.170 mT
  zero 1 = -0.95926 +0.21511 i meV
  zero 2 = -0.14768 -0.10796 i meV
  zero 3 = 1.10694 -0.10715 i meV
  central minimum: E = -0.14295 meV, T = 7.8909e-04
  small-flux estimate of T_min = 1.0628e-03
Zeeman splitting, g=2, flux 0.05 h/e = 5.985e-04 meV
Phase window at flux 0.01 h/e = -0.50554 to 0.09446 meV
Phase change, positive flux = -2.34795 rad
Phase change, negative flux = 3.40151 rad
Difference, positive minus negative = -5.74946 rad
Half-flux real zeros = -1.76447, 0.06677, 1.69770 meV
u=0, E=0, flux 0.05 h/e: T = 1.9e-32
Opposite contacts, u=0, near E=v: T = 0.99000
Random level intervals checked = 500
Perturbed rings, no flux: largest T_min = 7.5e-20
Perturbed rings, flux 0.05 h/e: smallest T_min = 3.208e-04
success
```
